# Where the Maxwell and Sharvin resistances of a circular orifice cross

## Problem

A thin insulating screen separates two half-spaces of the same conductor. A circular hole of radius $a$ joins them. The conductor has resistivity $\rho$, a spherical Fermi surface, and a transport mean free path $\ell=v_F\tau$, where $v_F$ is the Fermi velocity and $\tau$ the relaxation time. There is no barrier in the hole, the electrodes are wide, the hole is many Fermi wavelengths across, and the voltage $V$ is small.

1. Find the resistance for $a\gg\ell$ and for $a\ll\ell$, and the radius $a_*$ at which the two expressions are equal.
2. Evaluate $a_*$ for n-type InP with electron density $n=10^{19}\ \mathrm{cm^{-3}}$ and mobility $\mu=1000\ \mathrm{cm^2/Vs}$.
3. What is the resistance of a hole with that radius?

The algebra uses atomic units, $\hbar=e=m_e=1$. Currents are given as magnitudes, so the sign of the electron charge plays no part.

## A tempting solution

For a large hole, take the known spreading resistance $\rho/(2a)$. For a small hole, argue that a carrier keeps its motion over a distance $\ell$, so the hole acts like a wire of length $\ell$ and cross-section $\pi a^2$:

$$R_{\rm wire}=\frac{\rho\ell}{\pi a^2}.$$

Setting this equal to $\rho/(2a)$ and multiplying by $2\pi a^2/\rho$ gives $\pi a=2\ell$, or $a=2\ell/\pi\approx0.64\,\ell$.

**The fault** is the use of Ohm's law inside the hole. The scaling $\rho\ell/a^2$ is right, but $\rho$ describes carriers whose distribution over directions is set by a field and by collisions. In a small hole there are no collisions. Carriers moving forward come from one electrode and carriers moving backward from the other, and this distribution carries a different current. The prefactor must be computed from it.

## The diffusive limit

For $a\gg\ell$, Ohm's law holds locally, and current conservation makes the potential obey Laplace's equation. The two sides are mirror images, so the potential is antisymmetric about the mid-value, and the hole is an equipotential. The total resistance is therefore twice that of one half-space fed through an equipotential disk.

A current $\delta I$ injected at a surface point spreads over a hemisphere of area $2\pi s^2$ at distance $s$. The field is $\rho\,\delta I/(2\pi s^2)$ and the potential, measured from infinity, is $\rho\,\delta I/(2\pi s)$. No current crosses the rest of the surface, as the screen requires. Injection with density $j$ over the disk thus gives

$$\phi(\mathbf r)=\frac{\rho}{2\pi}\int\frac{j(r')}{|\mathbf r-\mathbf r'|}\,dS'.$$

Try the density

$$j(r)=\frac{I}{2\pi a\sqrt{a^2-r^2}}.$$

It carries the right total current, because

$$\int_0^a 2\pi r\,j\,dr=\frac Ia\Big[-\sqrt{a^2-r^2}\Big]_0^a=I.$$

To find the potential at a disk point a distance $r$ from the centre, use polar coordinates $(s,\theta)$ about that point. Then $dS'/s=ds\,d\theta$ and $r'^2=r^2+s^2+2rs\cos\theta$. With $b=r\cos\theta$ and $D^2=a^2-r^2+b^2$, completing the square gives

$$a^2-r'^2=a^2-r^2-2bs-s^2=D^2-(s+b)^2.$$

The edge of the disk is at $s=D-b$, so the radial integral is

$$\int_0^{D-b}\frac{ds}{\sqrt{D^2-(s+b)^2}}=\frac{\pi}{2}-\arcsin\frac bD.$$

Replacing $\theta$ by $\theta+\pi$ reverses $b$ and leaves $D$ unchanged, so the arcsine cancels in the integral over $\theta$. What remains is $2\pi\cdot\pi/2=\pi^2$, and

$$\phi=\frac{\rho}{2\pi}\,\frac{I}{2\pi a}\,\pi^2=\frac{\rho I}{4a},$$

the same at every point of the disk. The trial density therefore meets all the boundary conditions. The solution is unique: the difference $u$ of two solutions with the same disk potential vanishes on the disk and at infinity and has no normal gradient on the screen, so $\int|\nabla u|^2dV=\oint u\,\nabla u\cdot d\mathbf S=0$ and $u=0$. Two half-spaces in series give the Maxwell resistance

$$R_M=2\,\frac{\rho}{4a}=\frac{\rho}{2a}.$$

## The ballistic limit

For $a\ll\ell$, a carrier in the hole had its last collision far away, in an electrode that the hole hardly disturbs. Forward-moving states are filled to an energy higher by $V$ than backward-moving ones. Let $g$ be the density of states per volume at the Fermi level, both spins included. The excess carriers in a solid angle $d\Omega$ number $gV\,d\Omega/4\pi$ per volume, and each has velocity $v_F\cos\theta$ along the axis. Only the forward hemisphere holds the excess, so

$$j=gVv_F\int_0^{\pi/2}\cos\theta\,\frac{2\pi\sin\theta\,d\theta}{4\pi}=gVv_F\cdot\frac12\cdot\frac12=\frac{gv_FV}{4}.$$

Multiplying by the area $\pi a^2$ and dividing by $V$ gives the conductance, whose inverse is

$$R_S=\frac{4}{gv_F\,\pi a^2}.$$

To compare this with $R_M$, express $gv_F$ through $\rho$. In a bulk field $E$, a carrier moves $\ell\cos\theta$ along the force during $\tau$ and gains energy $E\ell\cos\theta$. The excess density is now $gE\ell\cos\theta\,d\Omega/4\pi$, over all directions, and

$$j=gE\ell v_F\int\cos^2\theta\,\frac{d\Omega}{4\pi}=\frac{gv_F\ell}{3}E,
\qquad\text{so}\qquad \frac1\rho=\frac{gv_F\ell}{3}.$$

Here lies the missing factor. The imagined wire, with $E=V/\ell$, would carry $gv_FV/3$ per area; the hole carries $gv_FV/4$. Inserting $gv_F=3/(\rho\ell)$ gives the Sharvin resistance

$$R_S=\frac{4\rho\ell}{3\pi a^2},$$

which is $4/3$ of the wire estimate.

Although $\rho$ and $\ell$ appear in it, $R_S$ does not depend on the scattering. With Fermi wave number $k_F$, $n=k_F^3/(3\pi^2)$, so $g=dn/d\varepsilon=k_F^2/(\pi^2v_F)$ and $gv_F=k_F^2/\pi^2$. Hence

$$\rho\ell=\frac{3\pi^2}{k_F^2},\qquad R_S=\frac{4\pi}{(k_Fa)^2}.$$

This corresponds to $(k_Fa)^2/4$ transverse modes, each with the spin-degenerate conductance quantum $1/\pi$.

## The crossing

The ratio of the two limits is

$$\frac{R_M}{R_S}=\frac{\rho}{2a}\,\frac{3\pi a^2}{4\rho\ell}=\frac{3\pi a}{8\ell}.$$

It grows steadily with $a$, so it equals one at a single radius:

$$\boxed{a_*=\frac{8}{3\pi}\,\ell\approx0.849\,\ell}$$

The wire argument gave a radius 25% smaller than this. Below $a_*$ the Sharvin expression is the larger of the two, above it the Maxwell expression.

The factor depends on the geometry. Suppose an ideal metal disk feeds a single semiconductor half-space, fills all its incoming states, and adds no barrier or spreading resistance of its own. The diffusive resistance is then $\rho/(4a)$, while $R_S$ is unchanged because the semiconductor's states still limit the flow. Equating $\rho/(4a)$ with $4\rho\ell/(3\pi a^2)$ gives $a=16\ell/(3\pi)\approx1.70\,\ell$.

## Numbers for InP

The mobility fixes the mean free path without the effective mass. From $1/\rho=n\mu$ and $\rho\ell=3\pi^2/k_F^2$,

$$\ell=\frac{3\pi^2n\mu}{k_F^2}=k_F\mu,$$

or $\hbar k_F\mu/e$ in ordinary units. The given density and mobility yield

$$k_F=(3\pi^2n)^{1/3}=0.6665\ \mathrm{nm^{-1}},\qquad \ell=\frac{\hbar k_F\mu}{e}=43.87\ \mathrm{nm},$$

$$a_*=0.8488\times43.87\ \mathrm{nm}=37.24\ \mathrm{nm}\quad(372\ \text{Å}).$$

The resistivity is $\rho=1/(en\mu)=6.242\times10^{-4}\ \Omega\,\mathrm{cm}$, and $\rho/(2a_*)=83.8\ \Omega$. The Sharvin expression gives the same value by way of the modes: $k_Fa_*=24.82$, so there are $24.82^2/4=154$ of them, and $h/(2e^2)$ divided by 154 is $83.8\ \Omega$. The extra digits serve the arithmetic; with such rough inputs, $a_*$ is about 40 nm.

At fixed density, halving the mobility halves $\ell$ and $a_*$. It does so by doubling $R_M$; $R_S$ at a given radius stays put.

## The resistance at the crossing

Neither limit applies at $a_*$, so $83.8\ \Omega$ is not the answer to the third question. For elastic, isotropic scattering and a mirror-like screen, the resistance follows from a probability. Let $q$ be the chance that a carrier launched from the hole into one side finally escapes on that side. Launch points are uniform over the hole, and directions are weighted by $\cos\theta$, as in the flux.

Raise the filling of the left electrode by $V$. A carrier crossing to the right, traced backward, enters the left side and originates in the left electrode with probability $q$. A carrier crossing to the left, traced backward, enters the right side and originates in the left electrode with probability $1-q$. The net current is the difference:

$$\frac{R_S}{R}=q-(1-q)=2q-1.$$

Since $2q-1\le1$, scattering cannot bring $R$ below $R_S$ in this model. Folding the mirror reflections away turns each path into a free random flight. The carrier ends on its launch side if the flight crosses the disk an even number $N$ of times after launch, so $2q-1$ is the mean of $(-1)^N$.

Simulated flights, with the distant region added as a diffusive resistance, give the following; the uncertainties are statistical standard errors.

| $a/\ell$ | $R_M/R_S$ | $R/R_S$ | $R/(R_M+R_S)$ |
|---|---|---|---|
| 0.200 | 0.236 | 1.179 ± 0.002 | 0.954 |
| 0.849 | 1.000 | 1.830 ± 0.008 | 0.915 |
| 4.000 | 4.712 | 5.44 ± 0.08 | 0.953 |

At the crossing, for isotropic scattering, $R=1.830\times83.8\ \Omega\approx153\ \Omega$; forward-peaked dopant scattering lowers this somewhat (see the last section). Either limit alone is too small by almost half of $R$. The simple sum $R_M+R_S$ is a much better estimate: at these three radii the simulated resistance lies 5%, 8.5% and roughly 5 to 8% below it, the last being the least certain statistically. The passage is gradual. Even at $a=4\ell$ the resistance is still some 10 to 15% above $R_M$.

## Set beside a real opening

A case of this kind is InP regrown through a circular opening in a dielectric mask. The density and mobility are rough typical values for heavy doping. One assumption that may fail is that the whole drawn opening conducts. Suppose the surface at the rim pins the Fermi level 0.3 eV below the band edge, a rough value. With the Fermi energy of 0.186 eV above the edge (zero temperature, nonparabolic band $\varepsilon(1+\varepsilon/E_g)=k^2/2m^*$ with $m^*=0.08$ and $E_g=1.34$ eV), the bands bend by $\Delta=0.486$ eV. For a planar, fully depleted layer of width $w$ and permittivity $\epsilon$, Poisson's equation gives $\Delta=e^2nw^2/(2\epsilon)$, so with relative permittivity 12.5

$$w=\sqrt{\frac{2\epsilon\Delta}{e^2n}}\approx8.2\ \mathrm{nm}.$$

If the rim depletes the semiconductor to this planar width, an opening drawn at 37.2 nm conducts over a radius of about 29 nm. With $\rho$ and $\ell$ held fixed, $R_M$ rises by a factor 1.28 and $R_S$ by 1.64. To reach the crossing electrically, the opening would then have to be drawn at about 45 nm. These are upper estimates. The edge of a degenerate gas is not abrupt: at a planar wall the density recovers half its bulk value already at about 7 nm. A mask thinner than $w$ depletes the opening less far still, about 4 nm in the limit of a very thin mask.

The formulas also require a mask much thinner than the hole radius. A thicker mask turns the opening into a channel, which can add resistance not included here; depletion along the mask faces would lengthen that channel.

There are other corrections. At 300 K, with density and resistivity fixed, thermal smearing in a nonparabolic band raises $R_S$ by about 2%; since $R_S/R_M\propto1/a$, it raises $a_*$ by the same fraction. A hard-walled neck of radius $a_*$ would pass 142 modes instead of 154, for a resistance of 91 Ω. A thin screen is not such a neck, so this value does not carry over, but a hard rim blocks some waves there too. That raises $R_S$ by an amount not included here. Ionized dopants scatter mainly through small angles, so the factor 1.83, found for isotropic scattering, is lowered: screened Coulomb scattering with Thomas–Fermi screening (mean cosine about 0.76) at the same transport mean free path gives about 1.7, or roughly 143 Ω. A barrier at a metal contact would add its own resistance. The numerical output below lists the values used.

## Computed values

```
Half-space disk coefficient R a/rho: 0.2500
Mode-count coefficient N/(kF a)^2: 0.2500
Crossover a/l, formula: 0.8488
Crossover a/l, numerical road: 0.8490
Crossover a/l, only one side scatters: 1.6977
Random flights, a/l = 0.200: R/R_S = 1.179 +/- 0.002
  R_M/R_S = 0.236, R/R_M = 5.005, R/(R_M+R_S) = 0.954
Random flights, a/l = 0.849: R/R_S = 1.830 +/- 0.008
  R_M/R_S = 1.000, R/R_M = 1.830, R/(R_M+R_S) = 0.915
Random flights, a/l = 4.000: R/R_S = 5.441 +/- 0.082
  R_M/R_S = 4.712, R/R_M = 1.155, R/(R_M+R_S) = 0.953
InP electron density (rough): 1.0e+19 cm^-3
InP mobility (rough): 1000 cm2/Vs
Temperature: 300 K
Band-edge mass (rough): 0.08 electron masses
Band gap (rough): 1.34 eV
Relative permittivity (rough): 12.5
Surface pinning below band edge (rough): 0.3 eV
Fermi wave number: 0.6665 nm^-1
Resistivity: 6.242e-04 ohm cm
Mean free path: 43.87 nm
Crossover radius: 37.24 nm = 372.4 angstrom
R_M at crossover: 83.80 ohm
R_S at crossover: 83.80 ohm
Random-flight resistance at crossover: 153.3 +/- 0.7 ohm
Fermi energy above band edge: 0.186 eV
Thermal energy: 0.0259 eV
Thermal factor on R_S: 1.0207
kF a at crossover: 24.82
Semiclassical mode number: 154.0
Hard-wall neck mode number: 142
Hard-wall neck resistance: 90.89 ohm
Band bending at pinned surface: 0.486 eV
Depletion width: 8.19 nm
Open radius if drawn at crossover: 29.05 nm
Depletion factor on R_M: 1.282
Depletion factor on R_S: 1.644
Drawn radius for electrical crossover: 45.43 nm
```
